# The fifth-order cusp of the one-particle density matrix

## The statement

**On the normalisation.** Hartree atomic units are used, and the nuclei are clamped point charges. Two electrons occupy a singlet eigenstate whose spatial function $\Psi(\mathbf r,\mathbf s)$ is real, symmetric and normalised to 1. The spin-summed one-particle density matrix and the pair density are

$$\gamma(\mathbf r,\mathbf r')=2\int\Psi(\mathbf r,\mathbf s)\,\Psi(\mathbf r',\mathbf s)\,d^3s,\qquad P(\mathbf r,\mathbf s)=\Psi(\mathbf r,\mathbf s)^2 .$$

Thus $\gamma$ has trace $N=2$, and $P$ integrates to the number of pairs, $N(N-1)/2=1$. Fix a point $\mathbf R$ that is not a nucleus, put $\mathbf r=\mathbf R+\mathbf u/2$ and $\mathbf r'=\mathbf R-\mathbf u/2$, and write

$$\Gamma(\mathbf u)=\gamma(\mathbf R+\mathbf u/2,\mathbf R-\mathbf u/2),\qquad P_0=P(\mathbf R,\mathbf R).$$

$P_0$ is the on-top pair density. An italic letter denotes the length of the corresponding bold vector. Because $\Psi$ is real, $\Gamma$ is even in $\mathbf u$.

**On what is to be proved.** As $u\to0$,

$$\Gamma(\mathbf u)=T(\mathbf u)-\frac{\pi}{90}\,P_0\,u^5+O(u^7),\tag{1}$$

where $T$ is an even polynomial of degree at most six in the Cartesian components of $\mathbf u$. No such polynomial can imitate the fifth power of a length, so the coefficient $c_5$ of $u^5$ is well defined. If the pair density is normalised to $N(N-1)$ instead, the factor $\pi/90$ becomes $\pi/180$.

**On the premises.** Smooth means infinitely differentiable. Choose $L$ so that the closed ball of radius $3L$ about $\mathbf R$ contains no nucleus.

1. With both electrons in this ball,
$$\Psi(\mathbf r,\mathbf s)=A(\mathbf r,\mathbf s)+|\mathbf r-\mathbf s|\,B(\mathbf r,\mathbf s),\tag{2}$$
where $A$ and $B$ are smooth. Their values at $\mathbf r=\mathbf s=\mathbf R$ are $A_0$ and $B_0$, so $P_0=A_0^2$.
2. For $\mathbf r$ within $L/2$ of $\mathbf R$ and $\mathbf s$ at least $L$ from $\mathbf R$, $\Psi$ is smooth in $\mathbf r$. Each of its $\mathbf r$-derivatives is bounded by a square-integrable function of $\mathbf s$.

**On the partner passing through a nucleus.** Put $\mathbf s=\mathbf R+\mathbf t$. Let $\chi(\mathbf t)$ be a smooth cutoff, equal to 1 for $t\le L$ and to 0 for $t\ge2L$, and insert $1=\chi+(1-\chi)$ in the integral for $\gamma$. By premise 2 the part with $1-\chi$ may be differentiated under the integral sign any number of times for $u<L$. This outer part contains every encounter of the partner with a nucleus, and it is smooth in $\mathbf u$. Both routes start from here.

## Route 1: integration over the partner in position space

**The slope of the kink.** Since $(\nabla_r^2+\nabla_s^2)|\mathbf r-\mathbf s|=4/|\mathbf r-\mathbf s|$, the kinetic energy acting on (2) produces the term $-2B/|\mathbf r-\mathbf s|$. The repulsion produces $A/|\mathbf r-\mathbf s|$. All other terms of the Schrödinger equation are bounded in the ball, so these two must cancel at coalescence. This is Kato's cusp condition:

$$B_0=\tfrac12A_0,\qquad B_0^2=\tfrac14P_0.\tag{3}$$

**Why one cusp leaves no trace.** Inserting (2) in both factors of the inner part gives four terms. The term with two factors $A$ is smooth. In a mixed term, substitute $\mathbf s=\mathbf r-\mathbf x$:

$$\int\chi\,|\mathbf r-\mathbf s|\,B(\mathbf r,\mathbf s)A(\mathbf r',\mathbf s)\,d^3s=\int x\,\chi\,B(\mathbf r,\mathbf r-\mathbf x)A(\mathbf r',\mathbf r-\mathbf x)\,d^3x .$$

The kink now sits at $\mathbf x=0$ whatever $\mathbf r$ and $\mathbf r'$ are. These two points enter through smooth factors, the cutoff among them, so the integral is smooth. The other mixed term is treated in the same way.

The fourth term has two kinks, and one shift cannot hold both still. It is

$$J(\mathbf u)=2\int K\,G\,d^3t,\qquad K=|\mathbf t+\mathbf u/2|\,|\mathbf t-\mathbf u/2|,\tag{4}$$

with the weight

$$G(\mathbf t,\mathbf u)=\chi(\mathbf t)\,B(\mathbf R+\mathbf u/2,\mathbf R+\mathbf t)\,B(\mathbf R-\mathbf u/2,\mathbf R+\mathbf t).$$

$G$ is smooth, is even in $\mathbf u$, and has $G(0,0)=B_0^2$. For $u<L$ the region $t>L$ contains neither kink and contributes a smooth function. What remains is the ball $t\le L$.

**The integral with constant weight.** The integral of $K$ over all space diverges, so keep the ball and evaluate

$$I(u)=\int_{t\le L}K\,d^3t .$$

Put $a=u/2$ and introduce prolate spheroidal coordinates with foci at the two kinks:

$$|\mathbf t\pm\mathbf u/2|=\sigma\pm a\eta,\qquad \sigma\ge a,\quad -1\le\eta\le1 .$$

With $\varphi$ the azimuth about $\mathbf u$,

$$K=\sigma^2-a^2\eta^2,\qquad d^3t=K\,d\sigma\,d\eta\,d\varphi,\qquad t^2=\sigma^2-a^2(1-\eta^2),\tag{5}$$

and the component of $\mathbf t$ along $\mathbf u$ is $\sigma\eta$. The surface of the ball lies at $\sigma_L=\sqrt{L^2+a^2(1-\eta^2)}$. The integrand $K^2$ is a polynomial in $\sigma$ with antiderivative

$$F(\sigma,\eta)=\tfrac15\sigma^5-\tfrac23a^2\eta^2\sigma^3+a^4\eta^4\sigma ,$$

so that

$$I(u)=2\pi\int_{-1}^{1}\left[F(\sigma_L,\eta)-F(a,\eta)\right]d\eta .$$

**Where the odd power comes from.** The upper limit gives a convergent power series in $a^2=\mathbf u\cdot\mathbf u/4$, which is smooth in $\mathbf u$. The lower limit $\sigma=a$ is the straight segment between the two kinks. It gives

$$-2\pi a^5\int_{-1}^{1}\left(\tfrac15-\tfrac23\eta^2+\eta^4\right)d\eta=-2\pi a^5\cdot\frac{16}{45}=-\frac{\pi}{45}u^5 .$$

Expanding the upper limit as well,

$$I(u)=\frac{4\pi}{5}L^5+\frac{\pi}{9}L^3u^2+\frac{\pi}{15}Lu^4-\frac{\pi}{45}u^5+\dots,\tag{6}$$

where the omitted terms are even powers from $u^6$ on. Each term has the dimension of length to the fifth power: two powers come from the kinks and three from the volume element. The term in $u^5$ is therefore the one that is independent of the arbitrary radius $L$.

**Why the weight may be frozen.** Inside the ball write

$$G(\mathbf t,\mathbf u)=G(0,\mathbf u)+\mathbf t\cdot\nabla_tG(0,\mathbf u)+G_2(\mathbf t,\mathbf u),\qquad G_2=O(t^2).$$

The first term multiplies (6). Since $G(0,\mathbf u)=B_0^2+O(u^2)$, it supplies $-\tfrac{\pi}{45}B_0^2u^5$, a polynomial, and a remainder $O(u^7)$. The second term integrates to zero, because $K$ is unchanged by $\mathbf t\to-\mathbf t$.

For the third term, split the ball at $t=u$. In the region $t<u$, $K$ and $G_2$ are each $O(u^2)$ and the volume is $O(u^3)$, so the contribution is $O(u^7)$. In the region $t>u$, with $\theta$ the angle between $\mathbf t$ and $\mathbf u$,

$$K=t^2\sqrt{1-2(a/t)^2\cos2\theta+(a/t)^4}.$$

Here $a/t<1/2$, and the series in $a/t$ converges uniformly. Its term of order $2j$ is a homogeneous polynomial of degree $2j$ in $\mathbf u$, with coefficients of order $t^{2-2j}$.

After multiplication by $G_2$ and the volume element, the radial integrand of that term is of order $u^{2j}t^{6-2j}$. For $j\le3$ it is integrable at $t=0$, and extending the integral down to zero changes it by $O(u^7)$. The extended integrals are smooth in $\mathbf u$. The terms with $j\ge4$ are together bounded by a constant times

$$u^8\int_u^Lt^{-2}\,dt=O(u^7).$$

Hence $G_2$ contributes a polynomial plus $O(u^7)$, and nothing to $c_5$.

**Collecting the factors.** The 2 in (4), the last displayed coefficient in (6) and the slope (3) give

$$c_5=2\left(-\frac{\pi}{45}\right)B_0^2=-\frac{\pi}{90}P_0.\tag{7}$$

The smooth pieces are replaced by their Taylor polynomials, whose sum is even because $\Gamma$ is even. This proves (1).

## Route 2: the tail in momentum space and its inversion

**The transform of a kink.** The convention is $\hat f(\mathbf p)=\int f(\mathbf x)\,e^{-i\mathbf p\cdot\mathbf x}\,d^3x$. The function $e^{-\kappa x}/x$ has the transform $4\pi/(p^2+\kappa^2)$. Two derivatives with respect to $\kappa$ show that $x\,e^{-\kappa x}$ has the transform

$$\frac{8\pi\,(3\kappa^2-p^2)}{(p^2+\kappa^2)^3}.$$

Letting $\kappa\to0$ at $p\ne0$, the distributions $1/x$ and $x$ have the transforms $4\pi/p^2$ and $-8\pi/p^4$.

**What a smooth factor does to it.** For a smooth $f$ of compact support and large $p$,

$$\int\frac{f(\mathbf x)}{x}\,e^{-i\mathbf p\cdot\mathbf x}d^3x=\frac{4\pi f(0)}{p^2}+\dots,\qquad\int x\,f(\mathbf x)\,e^{-i\mathbf p\cdot\mathbf x}d^3x=-\frac{8\pi f(0)}{p^4}+\dots\tag{8}$$

In each asymptotic series, the $m$th correction is smaller by $p^{-m}$ and has parity $(-1)^m$ under $\mathbf p\to-\mathbf p$.

To prove this, write $f$ as its Taylor polynomial of degree $M-1$, times a cutoff equal to 1 near the origin, plus a remainder. Removing the cutoff adds a smooth function whose derivatives of high order are integrable, and the transform of such a function falls faster than any power of $p$. In the polynomial, each factor $x_j$ acts on the transform as $i\,\partial/\partial p_j$, which lowers the degree by one and reverses the parity. The remainder, multiplied by $1/x$ or by $x$, has at least $M+1$ integrable derivatives, so its transform is $O(p^{-M-1})$. Since $M$ is arbitrary, (8) follows.

**The amplitude of a fast pair.** Use the centre of mass $\mathbf X$ and the separation $\mathbf x$ of the two electrons. With $V$ the nuclear attraction and $E$ the electronic energy, the Schrödinger equation reads

$$\left(-\nabla_x^2+\frac1x\right)\Psi=\left(E-V+\tfrac14\nabla_X^2\right)\Psi .$$

Set $\mathbf X=\mathbf R$ and multiply by a smooth even window $w(\mathbf x)$, equal to 1 near the origin and to 0 for $x\ge L$. The right side is a smooth function plus $x$ times a smooth function, so by (8) its transform is $O(p^{-4})$.

On the left, moving $w$ inside the Laplacian adds terms that vanish near $\mathbf x=0$ and are smooth. The transform of the left side is then

$$p^2\left(-\frac{8\pi B_0}{p^4}\right)+\frac{4\pi A_0}{p^2}+O(p^{-3}).$$

The terms of order $p^{-2}$ must cancel. The tail of the pair amplitude is therefore

$$-\frac{8\pi B_0}{p^4}=-\frac{4\pi A_0}{p^4}.\tag{9}$$

This is the Coulomb matrix element $4\pi/p^2$ times the on-top amplitude, divided by minus the relative kinetic energy $p^2$.

**How two tails multiply at a fixed point.** To keep $\mathbf R$ fixed, transform $\Gamma$ with the same window:

$$W(\mathbf p)=\int w(\mathbf u)\,\Gamma(\mathbf u)\,e^{-i\mathbf p\cdot\mathbf u}\,d^3u .$$

The outer part of $\Gamma$ is smooth, so its contribution falls faster than any power of $p$. In the inner part, replace $(\mathbf u,\mathbf s)$ by the two separations $\mathbf x=\mathbf r-\mathbf s$ and $\mathbf y=\mathbf r'-\mathbf s$. Then $\mathbf u=\mathbf x-\mathbf y$ and $\mathbf s=\mathbf R-(\mathbf x+\mathbf y)/2$. The Jacobian has modulus 1, and the exponential factorises.

Insert (2). A term containing a factor $A$ is smooth in $\mathbf x$ or in $\mathbf y$, and repeated integration by parts in that variable makes it fall faster than any power. Up to such terms,

$$W(\mathbf p)=2\iint x\,y\,H(\mathbf x,\mathbf y)\,e^{-i\mathbf p\cdot\mathbf x}\,e^{i\mathbf p\cdot\mathbf y}\,d^3x\,d^3y,$$

where $H=w\,\chi\,B(\mathbf r,\mathbf s)B(\mathbf r',\mathbf s)$ is smooth, has compact support, and equals $B_0^2$ at the origin.

Apply (8) in $\mathbf x$, carrying the series far enough that its remainder is $O(p^{-10})$ uniformly in $\mathbf y$. Then apply (8) in $\mathbf y$ to each term. The leading term is twice the square of (9). The term of order $p^{-9}$ is odd in $\mathbf p$, and it vanishes because $W$ is even. Thus

$$W(\mathbf p)=\frac{\Lambda}{p^8}+O(p^{-10}),\qquad\Lambda=2\,(4\pi A_0)^2=32\pi^2P_0.\tag{10}$$

Neither the window nor the cutoff appears in $\Lambda$.

**Inverting a tail that is not integrable at the origin.** Near $\mathbf u=0$, where $w=1$,

$$\Gamma(\mathbf u)=\frac{1}{(2\pi)^3}\int W(\mathbf p)\cos(\mathbf p\cdot\mathbf u)\,d^3p .$$

Split this integral at any fixed $p_0>0$. The region $p<p_0$ gives an entire function of $\mathbf u$. For $p>p_0$, the angular integration and the substitution $z=pu$ turn the leading term of (10) into

$$\frac{\Lambda u^5}{2\pi^2}\int_{p_0u}^{\infty}\frac{\sin z}{z^7}\,dz .$$

Write $\sin z=z-z^3/3!+z^5/5!+q(z)$. The three powers contribute

$$\frac{\Lambda}{2\pi^2}\left(\frac{1}{5p_0^5}-\frac{u^2}{18p_0^3}+\frac{u^4}{5!\,p_0}\right),$$

which is a polynomial in $\mathbf u$. The function $q(z)/z^7$ is even and entire. Its integral from 0 to $p_0u$ is therefore odd in $u$, and becomes a smooth even series when multiplied by $u^5$. The lower limit can thus be moved to zero without changing $c_5$.

Now integrate by parts six times. The boundary terms vanish, since they are $O(z)$ at the origin and $O(1/z)$ at infinity. The sixth derivative of $q$ is $-\sin z$, so Dirichlet's integral gives

$$\int_0^\infty\frac{q(z)}{z^7}\,dz=-\frac{1}{6!}\int_0^\infty\frac{\sin z}{z}\,dz=-\frac{\pi}{2\cdot6!}.$$

Consequently

$$c_5=-\frac{\Lambda}{4\pi\cdot6!}=-\frac{32\pi^2P_0}{4\pi\cdot6!}=-\frac{\pi}{90}P_0.\tag{11}$$

**Why the rest of the tail does not interfere.** The remainder $O(p^{-10})$ has convergent moments up to order six. Replacing the cosine by its Taylor polynomial of degree six therefore gives an even polynomial in $\mathbf u$. The error of that replacement is bounded by a constant times $(pu)^8$ for $pu<1$, and by a constant times $(pu)^6$ for $pu>1$. Its integral is at most a constant times

$$u^8\int_{p_0}^{1/u}dp+u^6\int_{1/u}^\infty\frac{dp}{p^2}=O(u^7).$$

This completes the second proof of (1).

## At the bond midpoint of H₂

**What the result says there.** Put the origin at the midpoint and the protons at $\pm\mathbf b$, with bond length $D=2b$. Any $L<D/6$ keeps the nuclei out of the ball. By the theorem that the spatial ground state of a two-electron Coulomb Hamiltonian is strictly positive, $P_0>0$, and so $c_5<0$ in the ground state.

The coefficient is the same along the bond and across it, because (1) contains the length of $\mathbf u$ and not its direction outside $T$ and the remainder. On a line $\mathbf u=v\,\mathbf n$ with $\mathbf n$ a unit vector, the term $c_5|v|^5$ has four continuous derivatives. Its fifth derivative jumps at $v=0$ by $2\cdot5!\,c_5=-\tfrac{8\pi}{3}P_0$.

**A model with the required cusp.** Take

$$\Psi=C\,\phi(\mathbf r)\,\phi(\mathbf s)\left(1+\tfrac12|\mathbf r-\mathbf s|\right),\qquad\phi(\mathbf r)=e^{-\alpha|\mathbf r-\mathbf b|^2}+e^{-\alpha|\mathbf r+\mathbf b|^2},$$

with an assumed bond length $D$ of 1.4 bohr and an assumed exponent $\alpha$ of 0.4 bohr⁻². This function satisfies both premises and has $B=A/2$ by construction. That relation replaces the Schrödinger equation in either route, so (1) holds for it. The numbers below are the model's.

With $S=e^{-\alpha D^2/2}$, the square $\phi^2$ is a sum of three Gaussians of exponent $2\alpha$, centred at $-\mathbf b$, $0$ and $\mathbf b$ with weights $1$, $2S$ and $1$. For two such Gaussians a distance $d$ apart, the mean of $(1+|\mathbf r-\mathbf s|/2)^2$ is

$$m(d)=1+\left(d+\frac{1}{2\alpha d}\right)\operatorname{erf}(\sqrt\alpha\,d)+\frac{e^{-\alpha d^2}}{\sqrt{\pi\alpha}}+\frac14\left(d^2+\frac{3}{2\alpha}\right),$$

with $m(0)$ taken as the limit. Summing over the pairs of centres gives

$$C^{-2}=\left(\frac{\pi}{2\alpha}\right)^3\left[(2+4S^2)\,m(0)+8S\,m(b)+2\,m(D)\right],\qquad P_0=16\,C^2S^2 .$$

The on-top pair density is 0.00268 bohr⁻⁶. Equation (1) then predicts a coefficient $c_5$ of −9.37 × 10⁻⁵ bohr⁻⁸, and the tail coefficient $\Lambda$ in (10) is 0.848 atomic units.

**Reading the coefficient off the density matrix.** For $\mathbf u$ along the bond, the coordinates (5) give the whole density matrix of the model:

$$\Gamma(u)=4\pi C^2\,\phi(\mathbf u/2)^2\int_{-1}^{1}d\eta\int_a^\infty d\sigma\;K\left(1+\sigma+\tfrac14K\right)\phi(\mathbf t)^2 .$$

Its value at $u=0$, the electron density at the midpoint, is 0.150 bohr⁻³. To remove the polynomial $T$, form the eighth central difference with step $h$, which for an even function is

$$\Delta_h=70\,\Gamma(0)-112\,\Gamma(h)+56\,\Gamma(2h)-16\,\Gamma(3h)+2\,\Gamma(4h).$$

This combination annihilates $1$, $u^2$, $u^4$ and $u^6$, and it turns $u^5$ into $-160h^5$. By (1), therefore, $-\Delta_h/(160h^5)=c_5+O(h^2)$. Numerical evaluation of the integral gives the following estimates, which approach the predicted value as the step is halved.

| $h$ (bohr) | $-\Delta_h/(160h^5)$ (bohr⁻⁸) | Ratio to $-\pi P_0/90$ |
|---|---|---|
| 0.100 | −9.594 × 10⁻⁵ | 1.024 |
| 0.050 | −9.431 × 10⁻⁵ | 1.006 |
| 0.025 | −9.387 × 10⁻⁵ | 1.002 |

## What each route assumes

**Both routes** assume three dimensions, a real wave function, a point $\mathbf R$ away from the nuclei, and premises 1 and 2. Each uses the Schrödinger equation once, to fix $B_0/A_0$. For a trial function that meets the premises with $B_0=\lambda A_0$, either route gives

$$c_5=-\frac{2\pi}{45}\,\lambda^2P_0 .$$

The coefficient is thus quadratic in the cusp slope and cannot be positive. A finite expansion in products of orbitals that are smooth near $\mathbf R$ has $B=0$, and hence $c_5=0$ whatever its on-top pair density.

**Route 1** takes the slope from the pointwise cancellation of the Coulomb divergence. It needs differentiation under the integral sign for the mixed terms, the inversion symmetry of $K$, and a Taylor expansion of the weight in the partner's position with a quadratic remainder. It uses no Fourier transform. It bounds the size of the remainder in (1) and not its derivatives, so it does not by itself establish the tail (10).

**Route 2** takes the slope from the balance of kinetic and Coulomb terms at large relative momentum. It needs a smooth window, derivatives of $A$ and $B$ of high order to control the series (8), and the Fourier inversion theorem. It uses neither the spheroidal integral nor the condition (3) as an input. It establishes the tail (10) as a property of the windowed transform at the chosen point $\mathbf R$, and derives (1) from it.

**For more than two electrons**, either route needs two further premises. The coordinates of the other electrons must be integrable as parameters with the remainder bounds intact. Configurations with three or more electrons near $\mathbf R$ must add nothing at order $u^5$.

Kinks towards two different partners require three electrons near $\mathbf R$, so under these premises they add nothing at order $u^5$. A pair with parallel spins has $A_0=0$ by antisymmetry, and hence $B_0=0$. Each of the $N-1$ partners contributes $-\tfrac{\pi}{45}\cdot\tfrac14$ times $Q$, the on-top value of $\Psi^2$ summed over all spins and integrated over the other positions. With $\gamma$ normalised to $N$ and $P_0=\tfrac12N(N-1)\,Q$,

$$c_5=-\frac{\pi}{180}\,N(N-1)\,Q=-\frac{\pi}{90}\,P_0 .$$